\section*{The frozen lattice charge left behind by a removed polaron}

\section{A case with rigid ions}

Take a ball of radius $R$ made of ions that can be displaced but whose electron shells do not polarize. Its static dielectric constant is $\epsilon_0$, and its dielectric constant with the ions held still is $1$. A point charge $q$ sits at the centre. I use SI units and write $\varepsilon_v$ for the vacuum permittivity, so that $\epsilon_0$ is a pure number.

By Gauss's law and spherical symmetry, the radial displacement field is $D=q/(4\pi r^2)$. The relaxed ball has $E=D/(\varepsilon_v\epsilon_0)$, so its polarization, all of it ionic, is
\begin{equation}
P=D-\varepsilon_vE=\left(1-\frac1{\epsilon_0}\right)\frac{q}{4\pi r^2}.
\end{equation}
The polarization charge inside a sphere of radius $r<R$ is minus the outward flux of $P$:
\begin{equation}
-4\pi r^2P=-q\left(1-\frac1{\epsilon_0}\right).
\end{equation}
It does not depend on $r$, so it sits at the centre. An equal and opposite charge lies on the surface of the ball, and a uniformly charged spherical surface produces no field inside.

Now take $q$ away and hold the ions. Nothing else can respond. The field inside is that of the charge $-q(1-1/\epsilon_0)$ in vacuum. It is not divided by $\epsilon_0$, because the ionic motion that would supply this screening is forbidden.

Real ions also have polarizable electrons, which follow the removal while the ions stand still. They change both the amount of ionic charge and the screening of its field.

\section{Setting and theorem}

Let $\epsilon_\infty$ be the dielectric constant with clamped ions. The ionic polarization $\mathbf P_{\rm ion}$ is defined as the polarization that the displaced ions produce at zero macroscopic electric field, with the electrons adjusted to the displacements. The rest of the electronic polarization is $\varepsilon_v(\epsilon_\infty-1)\mathbf E$. Hence
\begin{equation}
\mathbf D=\varepsilon_v\mathbf E+\varepsilon_v(\epsilon_\infty-1)\mathbf E+\mathbf P_{\rm ion}
=\varepsilon_v\epsilon_\infty\mathbf E+\mathbf P_{\rm ion}.
\label{split}
\end{equation}

The assumptions are these.

(A1) The medium is an unbounded insulator. Outside some radius $a$ around the polaron it is homogeneous, isotropic and linear, with constants $\epsilon_0$ and $\epsilon_\infty$. Inside $a$ the response may be of any kind.

(A2) The free charge is $q$, localized inside $a$, and the ions have relaxed fully around it.

(A3) The charge is then removed to a distant place. The ions, and with them $\mathbf P_{\rm ion}$ outside $a$, keep their values, while the electrons reach their ground state for these ionic positions. No free charge remains in the core.

\paragraph{Theorem.} Under (A1)--(A3) the ionic polarization charge enclosed by any closed surface that surrounds the core and lies outside $a$ is
\begin{equation}
Q_{\rm pol}=-q\left(1-\frac{\epsilon_\infty}{\epsilon_0}\right),
\label{Q}
\end{equation}
and the potential after the removal is
\begin{equation}
\phi'(\mathbf r)=\frac{Q_{\rm pol}}{4\pi\varepsilon_v\epsilon_\infty r}+O(r^{-2})
=-\frac{q}{4\pi\varepsilon_vr}\left(\frac1{\epsilon_\infty}-\frac1{\epsilon_0}\right)+O(r^{-2}).
\label{phi}
\end{equation}

\paragraph{Lemma 1 (ionic share of the displacement field).} In the relaxed state, outside $a$,
\begin{equation}
\mathbf P_{\rm ion}=\left(1-\frac{\epsilon_\infty}{\epsilon_0}\right)\mathbf D .
\label{share}
\end{equation}

\emph{Proof.} Static equilibrium means $\mathbf D=\varepsilon_v\epsilon_0\mathbf E$, or $\varepsilon_v\mathbf E=\mathbf D/\epsilon_0$. Equation (\ref{split}) then gives $\mathbf P_{\rm ion}=\mathbf D-\epsilon_\infty\varepsilon_v\mathbf E=\mathbf D-(\epsilon_\infty/\epsilon_0)\mathbf D$.

\paragraph{Proof of the theorem.} Let $S$ be a closed surface around the core, outside $a$. Gauss's law for the relaxed state reads $\oint_S\mathbf D\cdot d\mathbf S=q$. The charge density of a polarization is minus its divergence, so the enclosed ionic charge is
\begin{equation}
-\oint_S\mathbf P_{\rm ion}\cdot d\mathbf S
=-\left(1-\frac{\epsilon_\infty}{\epsilon_0}\right)\oint_S\mathbf D\cdot d\mathbf S
=-q\left(1-\frac{\epsilon_\infty}{\epsilon_0}\right),
\end{equation}
which is (\ref{Q}).

After the removal, primes mark the new fields. No free charge is left, so
\begin{equation}
0=\oint_S\mathbf D'\cdot d\mathbf S
=\varepsilon_v\epsilon_\infty\oint_S\mathbf E'\cdot d\mathbf S+\oint_S\mathbf P_{\rm ion}\cdot d\mathbf S
=\varepsilon_v\epsilon_\infty\oint_S\mathbf E'\cdot d\mathbf S-Q_{\rm pol}.
\label{flux}
\end{equation}
Outside $a$ we have $\nabla\cdot\mathbf D=0$, and by (\ref{share}) also $\nabla\cdot\mathbf P_{\rm ion}=0$. With $\mathbf E'=-\nabla\phi'$, the condition $\nabla\cdot\mathbf D'=0$ becomes $\nabla^2\phi'=0$ there. A decaying solution of Laplace's equation outside a sphere has the form $\phi'=A/r+O(r^{-2})$. The first term carries the flux $4\pi A$, and the higher multipoles carry none. Equation (\ref{flux}) gives $4\pi A=Q_{\rm pol}/(\varepsilon_v\epsilon_\infty)$, which is the first form of (\ref{phi}). For the second, divide (\ref{Q}) by $\epsilon_\infty$:
\begin{equation}
\frac{Q_{\rm pol}}{\epsilon_\infty}=-q\left(\frac1{\epsilon_\infty}-\frac1{\epsilon_0}\right).
\end{equation}
This completes the proof.

\paragraph{Remark (limits).} If the ions do not respond, $\epsilon_0=\epsilon_\infty$ and no charge is left. If $\epsilon_0\to\infty$ at fixed $\epsilon_\infty$, then $Q_{\rm pol}\to-q$: the relaxed polaron has no far field, and its removal uncovers the full opposite charge, screened by the electrons. For $\epsilon_\infty=1$ the opening case returns. Before the removal, the charges $q$ and $Q_{\rm pol}$ are both screened by the electrons, and
\begin{equation}
\frac{q+Q_{\rm pol}}{\epsilon_\infty}=\frac{q\,\epsilon_\infty/\epsilon_0}{\epsilon_\infty}=\frac q{\epsilon_0},
\end{equation}
as static screening demands.

\section{Superposition, the core and the ion charges}

\paragraph{Lemma 2 (superposition).} If the clamped-ion electronic response is linear everywhere, the frozen field equals the relaxed field minus the field that the free charge density $\rho$ would produce with the ions clamped at their undistorted positions. The constant $\epsilon_\infty$ may depend on position but is taken as unaffected by the distortion.

\emph{Proof.} The two states obey
\begin{align}
\nabla\cdot(\varepsilon_v\epsilon_\infty\mathbf E+\mathbf P_{\rm ion})&=\rho,\\
\nabla\cdot(\varepsilon_v\epsilon_\infty\mathbf E'+\mathbf P_{\rm ion})&=0,
\end{align}
with the same $\mathbf P_{\rm ion}$. Subtraction gives $\nabla\cdot[\varepsilon_v\epsilon_\infty(\mathbf E-\mathbf E')]=\rho$, the equation for $\rho$ in a medium with clamped ions. The difference is also curl-free and decays, so it is that field.

The far charges therefore combine as $q/\epsilon_0-q/\epsilon_\infty$, in agreement with (\ref{phi}).

\paragraph{Remark (a nonlinear core).} The proof of (\ref{Q}) uses the flux outside the core, so strong distortions close to the polaron cannot alter $Q_{\rm pol}$. A response that saturates gradually is covered as a limit. Consider a spherical polaron with
\begin{equation}
P_{\rm ion}=\frac{\varepsilon_v(\epsilon_0-\epsilon_\infty)E}{\sqrt{1+(E/E_s)^2}}
=\varepsilon_v(\epsilon_0-\epsilon_\infty)E\left(1-\frac{E^2}{2E_s^2}+\dots\right).
\end{equation}
Since $E$ falls as $r^{-2}$, the relative correction falls as $r^{-4}$, and the enclosed charge tends to (\ref{Q}).

\paragraph{Lemma 3 (which ionic charge counts).} Let $\mathbf P_b$ be the dipole density of the displaced ions computed with their bare charges. If all dipoles sit on sites of cubic symmetry with the Lorentz local field, then $\mathbf P_{\rm ion}=\frac13(\epsilon_\infty+2)\mathbf P_b$.

\emph{Proof.} The local field is $\mathbf F=\mathbf E+\mathbf P/(3\varepsilon_v)$. Let there be $n$ sites per volume with electronic polarizability $\alpha$, and set $x=n\alpha/(3\varepsilon_v)$. Then
\begin{equation}
\mathbf P=\mathbf P_b+n\alpha\mathbf F=\mathbf P_b+3\varepsilon_vx\,\mathbf E+x\,\mathbf P .
\end{equation}
Solving for $\mathbf P$,
\begin{equation}
\mathbf P=\frac{\mathbf P_b}{1-x}+\varepsilon_v\frac{3x}{1-x}\mathbf E .
\end{equation}
The second term identifies $\epsilon_\infty-1=3x/(1-x)$. Adding $3$ gives $\epsilon_\infty+2=3/(1-x)$. The first term, the polarization at $\mathbf E=0$, is thus $\frac13(\epsilon_\infty+2)\mathbf P_b$.

In this point-dipole model the factor turns the bare ionic charge into the Born effective charge, and a sum over displacements weighted with bare charges does not give $Q_{\rm pol}$. The general rule is to weight the displacements with Born charges. In a real crystal the overlap of neighbouring electron shells also moves charge, so the quantity that the factor multiplies is the smaller Szigeti charge and not the formal charge. For MgO, with $\epsilon_\infty\approx2.95$, the splitting of the optical phonons gives a Born charge near $2.0$ and a Szigeti charge near $1.2$, whereas the formal charge times the factor would be $3.3$. An amorphous solid has no sites of cubic symmetry, so the lemma does not apply to it directly.

A lattice model tests these statements. Each site of an fcc lattice carries an electronic and an ionic dipole, all coupled by the full dipole interaction. Polarizabilities are chosen for $\epsilon_\infty=3.6$ and $\epsilon_0=10$, and the response to a transverse long wave returns these two values. A Gaussian unit charge at an interstitial site is relaxed and then removed with the ionic dipoles fixed. In the long-wave limit the far charge is $0.1000$ before and $-0.1778$ after, equal to $1/10$ and $1/10-1/3.6$. The bare ionic charge is $-0.3429$ and the Born factor, found separately from a transverse wave, is $1.8667$. Their product is $-0.640$, the value of (\ref{Q}).

\section{Anisotropic media}

\paragraph{Proposition 1.} In a homogeneous linear medium with dielectric tensors $\boldsymbol\epsilon_0$ and $\boldsymbol\epsilon_\infty$, the long-wave ionic charge for wavevector direction $\mathbf n$ is
\begin{equation}
Q_{\rm pol}(\mathbf n)=-q\left(1-\frac{\mathbf n\cdot\boldsymbol\epsilon_\infty\mathbf n}{\mathbf n\cdot\boldsymbol\epsilon_0\mathbf n}\right),
\end{equation}
and its potential is screened by $\mathbf n\cdot\boldsymbol\epsilon_\infty\mathbf n$.

\emph{Proof.} Fields vary as $e^{i\mathbf k\cdot\mathbf r}$ with $\mathbf k=k\mathbf n$, and the Fourier component of the localized charge tends to $q$ as $k\to0$. With $\mathbf E=-i\mathbf k\phi$, the equation $i\mathbf k\cdot\mathbf D=q$ gives $\phi=q/(\varepsilon_v\,\mathbf k\cdot\boldsymbol\epsilon_0\mathbf k)$. The ionic polarization is $\mathbf P_{\rm ion}=-i\varepsilon_v(\boldsymbol\epsilon_0-\boldsymbol\epsilon_\infty)\mathbf k\,\phi$, and its charge is
\begin{equation}
-i\mathbf k\cdot\mathbf P_{\rm ion}=-\varepsilon_v\,\mathbf k\cdot(\boldsymbol\epsilon_0-\boldsymbol\epsilon_\infty)\mathbf k\,\phi
=-q\,\frac{\mathbf k\cdot(\boldsymbol\epsilon_0-\boldsymbol\epsilon_\infty)\mathbf k}{\mathbf k\cdot\boldsymbol\epsilon_0\mathbf k},
\end{equation}
where $k^2$ cancels. With $q$ removed and the ions fixed, $i\mathbf k\cdot\mathbf D'=0$ gives $\varepsilon_v\,\mathbf k\cdot\boldsymbol\epsilon_\infty\mathbf k\,\phi'=Q_{\rm pol}(\mathbf n)$.

Unless the two tensors are proportional, this charge depends on direction even as $k\to0$. It is then not a point charge: ionic charge density extends through the surrounding medium. In the lattice model, a stretch of $5\%$ along $z$ at fixed polarizabilities gives $\epsilon_\infty=3.390$ and $\epsilon_0=8.620$ along $x$, and $3.355$ and $8.271$ along $z$. The corresponding charges are $-0.6067$ and $-0.5944$ in units of $q$. For long waves along both axes and along an oblique direction, the total charge after the removal agreed with $Q_{\rm pol}(\mathbf n)/(\mathbf n\cdot\boldsymbol\epsilon_\infty\mathbf n)$. Here $\mathbf n$ is the direction of the wavevector, not the direction from the polaron to a point in space. The potential at such a point combines waves of many directions.

\section{A consequence for periodic cells}

Suppose a vertical transition is computed in a periodic cell with a uniform neutralizing background. Let $v_L$ be the vacuum potential at a unit point charge due to its periodic images and the background. The zero of potential is chosen so that the potential of the whole array, the charge itself included, averages to zero over the cell. For a cubic cell of edge $L$ it is $-2.8373/(4\pi\varepsilon_vL)$.

\paragraph{Proposition 2.} Let the ions be relaxed in the cell with charge $q$ and then fixed. To leading order in $1/L$, for an isotropic linear medium, the cell value of $E(q)-E(0)$ minus its value in the infinite medium is
\begin{equation}
\Delta=\frac{v_L}{2\epsilon_\infty}\left[(q+Q_{\rm pol})^2-Q_{\rm pol}^2\right]
=\frac{v_Lq^2}{2}\left(\frac2{\epsilon_0}-\frac1{\epsilon_\infty}\right).
\label{cell}
\end{equation}

\emph{Proof.} Equation (\ref{share}) applies to the background as well. The fixed ions therefore carry $Q_{\rm pol}$ at the polaron and a uniform compensating charge. Now insert the free charge gradually, as $\lambda q$ with $0\le\lambda\le1$. Only electrons respond, so the images and backgrounds add the potential $(\lambda q+Q_{\rm pol})v_L/\epsilon_\infty$ at the site. The extra work is
\begin{equation}
\Delta=\int_0^1\frac{(\lambda q+Q_{\rm pol})v_L}{\epsilon_\infty}\,q\,d\lambda
=\frac{v_L}{\epsilon_\infty}\left(\frac{q^2}2+qQ_{\rm pol}\right),
\end{equation}
which is the first form of (\ref{cell}). Inserting (\ref{Q}),
\begin{equation}
\frac{q^2}2+qQ_{\rm pol}=\frac{q^2}2\left(1-2+\frac{2\epsilon_\infty}{\epsilon_0}\right)
=\frac{q^2}{2}\left(\frac{2\epsilon_\infty}{\epsilon_0}-1\right),
\end{equation}
and division by $\epsilon_\infty$ gives the second form.

For a cubic cell $v_L<0$, so the error is positive when $\epsilon_0>2\epsilon_\infty$. The neutral cell, too, has a finite-size error, because its ions are frozen in the positions they took around the charge. The term in $Q_{\rm pol}^2$ is only the electrostatic part of that error. The elastic energy of the displaced ions also depends on the cell size, but it is the same in $E(q)$ and $E(0)$ and cancels from their difference. Explicit energies of the fcc lattice model in supercells of $N^3$ primitive cells, $N=8,12,16,20$, were resolved into a constant and terms in $1/N$, $1/N^3$ and $1/N^5$. The $1/N$ coefficient is $0.17828$, against $0.17830$ from (\ref{cell}), in units of $e^2/(4\pi\varepsilon_va)$ with $a$ the cubic lattice edge.

\section{A self-trapped hole in an oxide film}

Take $q=+e$ with $\epsilon_\infty=3.6$ and $\epsilon_0=10$, rough values for amorphous gallium oxide. An electron from a distant, extended state fills the hole in a vertical transition. The charge left on the lattice is
\begin{equation}
Q_{\rm pol}=-e\left(1-\frac{3.6}{10}\right)=-0.640\,e=-1.025\times10^{-19}\ {\rm C}.
\end{equation}
With $e/(4\pi\varepsilon_v)=1.440$ V\,nm, the potential at $1$ nm changes from $1.440/10=0.144$ V to
\begin{equation}
\phi'(1\ {\rm nm})=-\frac{1.440\times0.640}{3.6}\ {\rm V}=-0.256\ {\rm V}.
\end{equation}
The sign reverses. By (\ref{phi}) the magnitude changes by the factor $\epsilon_0/\epsilon_\infty-1=1.78$; it grows here because $\epsilon_0>2\epsilon_\infty$, and would shrink otherwise. Dividing by $\epsilon_0$ instead would give $-0.092$ V. At $2$ nm the potential is $-0.128$ V. For a $1/r$ potential the radial field is $\phi'/r=-0.064$ V/nm, or $-0.64$ MV/cm, pointing inward.

For a cubic cell of edge $1.5$ nm, $v_L=-2.724$ V per elementary charge, and (\ref{cell}) gives
\begin{equation}
\Delta=\frac{-2.724}{2}\left(\frac2{10}-\frac1{3.6}\right)\ {\rm eV}=+0.106\ {\rm eV}.
\end{equation}
This amount must be subtracted from the computed $E(q)-E(0)$. Treating $q$ alone gives $-0.378$ eV with $\epsilon_\infty$ and $-0.136$ eV with $\epsilon_0$, both of the wrong sign. Terms of higher order in $1/L$ are not included, and at this cell size they can be large. In a spherical cell of equal volume the leading term is $0.108$ eV. The full error is $0.105$ eV for the Gaussian hole of the next remark with a linear core, but $0.067$ eV with the saturating core described there. This shift of about $0.04$ eV falls roughly as $L^{-3}$, to $0.006$ eV at $L=3$ nm.

\paragraph{Remark (how near is far).} Give the hole a Gaussian width of $0.12$ nm and let the ionic response saturate at $E_s=8$ MV/cm. This value is chosen to make the core clearly nonlinear and is not a measured property of the oxide. The ionic charge within $0.3$, $0.5$, $1$ and $3$ nm is then $-0.306$, $-0.575$, $-0.636$ and $-0.640\,e$. At $0.5$ nm only $6\times10^{-4}\,e$ of the hole lies outside, so the $10\%$ deficit there comes from saturation. At $1$ nm the deficit is below $1\%$. The continuum picture itself is doubtful at interatomic distances.

\paragraph{Remark (the real film).} The dielectric constants of amorphous gallium oxide depend on density and composition. At fixed $\epsilon_\infty$, changing $\epsilon_0$ to $9$ or $11$ moves $Q_{\rm pol}$ to $-0.600$ or $-0.673\,e$, a change of 5 to 6\% of its value.

A film also has interfaces. For a plane boundary at distance $d$ between film constant $\epsilon_1$ and neighbour constant $\epsilon_2$, the image potential at the site of $q$ is $q(\epsilon_1-\epsilon_2)/[4\pi\varepsilon_v\epsilon_1(\epsilon_1+\epsilon_2)2d]$. By Lemma 2 the frozen shift is this expression with static constants minus the same with clamped-ion constants. For SiO$_2$ with rough constants $3.9$ and $2.1$ at $15$ nm it is $-1.4$ mV, about $0.5\%$ of the potential at $1$ nm. The shift grows as $1/d$ and depends on the neighbour. For a metal it is $+8.5$ mV at $15$ nm and $+64$ mV at $2$ nm, so a hole close to an electrode is not described by (A1).

Mobile carriers at $10^{16}$ cm$^{-3}$ and $300$ K have a Debye length of $38$ nm for $\epsilon_0=10$. The distances of $1$ to $3$ nm used here are less than a tenth of it. In linear screening, with the carrier cloud frozen like the ions, the potential shifts by about $-3.8$ mV, which is $1.5\%$ at $1$ nm and $4\%$ at $3$ nm. At $10^{18}$ cm$^{-3}$ the same estimate gives $13\%$ and $31\%$. At distances comparable to the Debye length or larger, the carriers screen the hole and (A1) fails.

The assumption of a distant electron matters more. If the electron was already bound close to the hole and the lattice had relaxed around the neutral pair, the total free charge in (\ref{Q}) was zero, and no monopole remains after recombination, although a dipole field can.

\paragraph{Remark (duration).} Once released, the ions start at rest from a displaced position, and their new equilibrium is the undistorted one. For a single undamped longitudinal mode of angular frequency $\omega$, the charge evolves as $Q_{\rm pol}\cos\omega t$. With a rough phonon energy of $60$ meV the period is $69$ fs, and the charge has changed by $1\%$ after $1.6$ fs. The theorem thus describes the end point of a vertical transition, the state whose energy enters a Franck--Condon transition energy, and not a lasting charge. The numerical output lists the values used here.

\section*{Values computed for the example and the checks}
\begin{verbatim}
q = 1 e, eps_inf = 3.6, eps_0 = 10.0 (rough inputs)
Q_pol = -0.640 e = -1.025e-19 C
far charge seen, relaxed hole: 0.1000 e
far charge seen, after removal: -0.1778 e
r = 1 nm: potential before 0.1440 V, after -0.2560 V
r = 2 nm: potential before 0.0720 V, after -0.1280 V
r = 3 nm: potential before 0.0480 V, after -0.0853 V
after, wrongly screened by eps_0, 1 nm: -0.0922 V
radial field after removal at 2 nm: -0.640 MV/cm
lattice model, eps_inf: 3.6000
lattice model, eps_0: 10.0000
lattice model, relaxed far charge (e): 0.1000
lattice model, frozen far charge (e): -0.1778
lattice model, bare ionic charge (e): -0.3429
lattice model, Born factor: 1.8667
stretched lattice eps_inf x, z: 3.390, 3.355
stretched lattice eps_0 x, z: 8.620, 8.271
stretched lattice Q_pol x, z: -0.6067, -0.5944 e
supercell 1/N slope: computed 0.17828, law 0.17830 (e^2/a)
cubic Madelung number v_L L: -2.8373
cell edge 1.5 nm, v_L = -2.724 V per e
error of E(q)-E(0), with Q_pol: 0.106 eV
same, q alone with eps_inf: -0.378 eV
same, q alone with eps_0: -0.136 eV
hole width 0.12 nm (chosen), saturation field 8 MV/cm (rough)
hole charge beyond 0.5 nm: 6.0e-04 e
nonlinear core: ionic charge within 0.3 nm = -0.3062 e
nonlinear core: ionic charge within 0.5 nm = -0.5751 e
nonlinear core: ionic charge within 1.0 nm = -0.6362 e
nonlinear core: ionic charge within 3.0 nm = -0.6400 e
eps_0 = 9.0: Q_pol = -0.600 e
eps_0 = 11.0: Q_pol = -0.673 e
SiO2 (eps 2.1, 3.9) at 15 nm: shift -1.40 mV
Debye length, 1e+16 cm^-3, 300 K: 37.8 nm
phonon 60 meV (rough): period 68.9 fs
frozen charge changes by 1% after 1.55 fs
\end{verbatim}
